\section*{Spin-Orbit Coupling of One Heavy-Atom p Electron in an Axial Field}

A bond energy for a heavy-metal precursor fragment can be computed first without spin-orbit coupling, and the coupling then added as a correction. One must decide whether to correct the free metal ion alone, to add a first-order term for the fragment as well, or to diagonalize the coupling together with the bonding field. For a fragment with one valence p electron the choice is governed by a two-by-two matrix, in which the energy difference between the $\sigma$ and $\pi$ orbitals competes with the spin-orbit constant.

Let one p electron move outside closed shells. Its three orbitals share one radial function $R_p(r)$, and the surroundings act as a potential with full rotational symmetry about the $z$ axis. Take the energy of the free p level without spin-orbit coupling as zero. With $u$ the cosine of the angle from the axis, expand the potential as $V=\sum_k v_k(r)P_k(u)$ and write $a_k=\int_0^\infty R_p^2\,v_k\,r^2\,dr$. Because $V$ does not depend on the azimuth, it cannot couple orbitals of different $m$. The angular densities, relative to a uniform distribution over the sphere, are
\begin{align}
m=0:&\quad 3u^2=1+2P_2(u),\\
m=\pm1:&\quad \tfrac32(1-u^2)=1-P_2(u),
\end{align}
where $P_2=(3u^2-1)/2$ has been used. Legendre polynomials are orthogonal and $\tfrac12\int_{-1}^{1}P_2^2\,du=\tfrac15$, so only $a_0$ and $a_2$ survive:
\begin{equation}
E_\sigma=a_0+\tfrac25a_2,\qquad E_\pi=a_0-\tfrac15a_2,\qquad
\Delta\equiv E_\sigma-E_\pi=\tfrac35a_2 .
\end{equation}
A negative charge on the axis repels the $\sigma$ electron most and gives $\Delta>0$. Covalent bonding also changes the two energies. Its main effect can be absorbed in $\Delta$, but it alters the spin-orbit matrix elements too, as shown below.

The spin-orbit term is $\zeta\,\mathbf l\cdot\mathbf s$, with $\mathbf l$ and $\mathbf s$ in units of $\hbar$ and $\zeta>0$ an energy, the radial average of the coupling strength near the nucleus. To find its matrix elements, use $l_\pm=l_x\pm il_y$ and $s_\pm=s_x\pm is_y$. In the sum $l_+s_-+l_-s_+$ the cross terms $\pm i(l_ys_x-l_xs_y)$ cancel and $2(l_xs_x+l_ys_y)$ remains. Hence
\begin{equation}
\mathbf l\cdot\mathbf s=l_zs_z+\tfrac12(l_+s_-+l_-s_+).
\end{equation}
Each term conserves $m_j=m+m_s$, and so does the axial field. The six states therefore separate according to $m_j$, whose magnitude is called $\Omega$. The states $|1,\uparrow\rangle$ and $|{-1},\downarrow\rangle$ have $\Omega=3/2$ and no partner. The ladder terms give zero on them and $l_zs_z=\tfrac12$, so
\begin{equation}
E_{3/2}=E_\pi+\frac{\zeta}{2}.
\end{equation}
For $m_j=+1/2$ there are two states, $|0,\uparrow\rangle$ and $|1,\downarrow\rangle$. Their diagonal values of $l_zs_z$ are $0$ and $-\tfrac12$. With the Condon-Shortley phases, $l_+|0\rangle=\sqrt2\,|1\rangle$ and $s_-|\uparrow\rangle=|\downarrow\rangle$, so the off-diagonal element is $\zeta\sqrt2/2=\zeta/\sqrt2$. The sigma-pi Hamiltonian is
\begin{equation}
H_{1/2}=\begin{pmatrix}E_\sigma&\zeta/\sqrt2\\[2pt] \zeta/\sqrt2&E_\pi-\zeta/2\end{pmatrix}.
\label{block}
\end{equation}
The pair $|0,\downarrow\rangle$, $|{-1},\uparrow\rangle$ gives the same matrix, since $l_-|0\rangle=\sqrt2\,|{-1}\rangle$. Every level is thus doubly degenerate, as time-reversal symmetry requires for one electron.

Let $D=\Delta+\zeta/2$ be the difference of the two diagonal elements. The secular equation
\begin{equation}
(E_\sigma-E)\left(E_\pi-\frac{\zeta}{2}-E\right)-\frac{\zeta^2}{2}=0
\end{equation}
has as its roots half the trace, plus or minus half of $\sqrt{D^2+4(\zeta^2/2)}$:
\begin{align}
E_\pm&=\frac{E_\sigma+E_\pi}{2}-\frac{\zeta}{4}\pm\frac R2,\label{roots}\\
R&=\sqrt{\left(\Delta+\frac{\zeta}{2}\right)^2+2\zeta^2}
=\sqrt{\Delta^2+\Delta\zeta+\frac94\zeta^2}.
\end{align}
The first form of $R$ shows that, at fixed $\zeta$, the two levels never come closer than $\sqrt2\,\zeta$, a separation reached at $\Delta=-\zeta/2$.

For the states, define an angle $\theta$ between $0$ and $\pi/2$ by $\cos2\theta=D/R$ and $\sin2\theta=\sqrt2\,\zeta/R$. These are consistent because $D^2+2\zeta^2=R^2$. Apart from half its trace, the matrix is then
\begin{equation}
\frac R2\begin{pmatrix}\cos2\theta&\sin2\theta\\ \sin2\theta&-\cos2\theta\end{pmatrix}.
\end{equation}
Acting on the column $(\cos\theta,\sin\theta)$, it returns that column times $R/2$, by the addition formulas. The upper state is therefore $\cos\theta\,|0,\uparrow\rangle+\sin\theta\,|1,\downarrow\rangle$, and the lower state is orthogonal to it. Since $\cos^2\theta=(1+\cos2\theta)/2$, the $\sigma$ weights are
\begin{equation}
w_\pm=\frac12\left(1\pm\frac{\Delta+\zeta/2}{R}\right).
\end{equation}

At zero splitting $R=3\zeta/2$, and (\ref{roots}) gives $E_+=E_\pi+\zeta/2$ and $E_-=E_\pi-\zeta$. The upper pair coincides with the $\Omega=3/2$ pair, making a fourfold level above a twofold one. These are the atomic levels, because
\begin{equation}
\mathbf l\cdot\mathbf s=\tfrac12\left[j(j+1)-2-\tfrac34\right]
=\begin{cases}\ \ \tfrac12,&j=3/2,\\ -1,&j=1/2.\end{cases}
\end{equation}
Here $D/R=1/3$, so the $\sigma$ weights are $2/3$ in the $j=3/2$ state and $1/3$ in the $j=1/2$ state. A weak field acts on these mixtures. With $x=\Delta/\zeta$,
\begin{equation}
\frac R\zeta=\frac32\sqrt{1+\frac49(x+x^2)}
=\frac32+\frac x3+\frac{8x^2}{27}+O(x^3),
\end{equation}
where the quadratic coefficient is $\frac32\left(\frac29-\frac{2}{81}\right)=\frac{8}{27}$, from the first and second terms of the square-root series. Substitution gives
\begin{align}
E_+-E_\pi&=\frac{\zeta}{2}+\frac{2\Delta}{3}+\frac{4\Delta^2}{27\zeta}+\cdots,\\
E_--E_\pi&=-\zeta+\frac{\Delta}{3}-\frac{4\Delta^2}{27\zeta}+\cdots .
\end{align}
The linear coefficients are the $\sigma$ weights just found. The field splits $j=3/2$ into two pairs and leaves $j=1/2$ unsplit. Since $E_\pi+\Delta/3=a_0$, the first-order shift of $j=1/2$ from the free level is the spherical term $a_0$ alone; $a_2$ moves it only at second order.

In the opposite limit, $|\Delta|\gg\zeta$, the root expands as $R=|D|+\zeta^2/|D|+O(\zeta^4/|D|^3)$. Half the trace equals $E_\sigma-D/2$. For $\Delta>0$ the $\sigma$-like level is $E_+=E_\sigma+(R-D)/2$; for $\Delta<0$ it is $E_-=E_\sigma-(R+D)/2$. Both give $E_\sigma+\zeta^2/(2D)$ to this order, and $1/D=1/\Delta-\zeta/(2\Delta^2)+\cdots$. The other level follows from the trace. Thus, for either sign of $\Delta$,
\begin{align}
E_{\sigma\text{-like}}&=E_\sigma+\frac{\zeta^2}{2\Delta}-\frac{\zeta^3}{4\Delta^2}+\cdots,\\
E_{\pi\text{-like}}&=E_\pi-\frac{\zeta}{2}-\frac{\zeta^2}{2\Delta}+\frac{\zeta^3}{4\Delta^2}+\cdots .
\end{align}
The $\sigma$ level has lost its first-order spin-orbit energy: its coupling is quenched. The $\pi$ level has not, for the separation of its $\Omega=1/2$ and $\Omega=3/2$ components tends to $\zeta$, not to zero, as $|\Delta|$ grows. An axial field leaves $m=+1$ and $m=-1$ degenerate, so the electron can keep its orbital angular momentum about the axis.

The mean value of $\mathbf l\cdot\mathbf s$ measures this. By the Hellmann-Feynman theorem it equals $dE/d\zeta$ at fixed orbital energies. Differentiating $R^2$ gives $2R\,dR/d\zeta=\Delta+9\zeta/2$, hence
\begin{equation}
\langle\mathbf l\cdot\mathbf s\rangle_\pm=-\frac14\pm\frac{\Delta+9\zeta/2}{4R}.
\label{ls}
\end{equation}
As $\Delta/\zeta$ rises from 0 to 10 and then 100, the upper value falls from $0.500$ to $0.092$ and $0.010$, while the lower one goes from $-1.000$ to $-0.592$ and $-0.510$. Their limits are $0$ and $-1/2$. For large negative $\Delta$ the two branches exchange roles.

Within the three metal p orbitals, the first-order coupling of the $\pi$ level is quenched only if $\pi_x$ and $\pi_y$ are split, which a threefold or fourfold field about the axis does not do. A threefold field can still reduce $l_z$ in part by mixing in metal d orbitals, which this model omits. Let a further field raise $\pi_x$ by $\delta/2$ and lower $\pi_y$ by the same amount, with the $\sigma$ level so far away that its mixing can be dropped. In the real functions $x$ and $y$, $l_z$ has no diagonal elements, and $l_zx=iy$, $l_zy=-ix$. For spin up the matrix is
\begin{equation}
\begin{pmatrix}\delta/2&-i\zeta/2\\ i\zeta/2&-\delta/2\end{pmatrix},
\qquad E=\pm\frac12\sqrt{\delta^2+\zeta^2},
\end{equation}
and spin down only reverses the signs of the off-diagonal elements. Now $dE/d\zeta=\pm\zeta/(2\sqrt{\delta^2+\zeta^2})$, which vanishes when $\delta\gg\zeta$.

The bond energy can now be treated. Consider separation into a metal ion with one p electron and a closed-shell anion, with the same $\zeta$ in ion and molecule. Spin-orbit coupling lowers the ion by $\zeta$. For $\Delta>0$ the molecular ground state without the coupling lies at $E_\pi$, and the coupling lowers it by $E_\pi-E_-$. The bond therefore loses
\begin{equation}
\delta D_e=\zeta-(E_\pi-E_-)=\frac{3\zeta}{4}+\frac{\Delta}{2}-\frac R2 .
\end{equation}
This starts as $\Delta/3$ for a weak field and tends to $\zeta/2$ for a strong one. If $\Delta$ is large and negative, the electron occupies the quenched $\sigma$ level, is lowered by only about $\zeta^2/(2|\Delta|)$, and nearly the whole of $\zeta$ is lost. Separation into neutral atoms needs the spin-orbit energies of those atoms instead.

As an example take a lead monohalide radical, a fragment that may form when lead halide precursor vapour is dissociated. In the ionic picture it has one 6p electron on Pb$^+$ beside a halide ion. Rough round parameters are $\zeta=1.0$ eV and $\Delta=2.0$ eV. Then
\begin{equation}
R=\sqrt{4+2+2.25}=2.872\ \text{eV},
\end{equation}
and half the trace, measured from $E_\pi$, is $1.00-0.25=0.75$ eV. The levels are
\begin{equation}
E_-=-0.686,\qquad E_{3/2}=0.500,\qquad E_+=2.186\ \text{eV}.
\end{equation}
The gaps from the ground state are 1.19 eV (about 1050 nm) and 2.87 eV (about 430 nm), at fixed nuclei. At 900 K the population of the $\Omega=3/2$ level is about $2\times10^{-7}$, so thermal excitation does not matter here.

The ground state has a $\sigma$ weight of only 0.065, yet $\langle\mathbf l\cdot\mathbf s\rangle=-0.816$, well beyond the pure $\pi$ value of $-0.5$. The reason is the cross term between the two components, which depends on the product of the amplitudes and not on the small weight alone. With $\theta=14.75^\circ$,
\begin{equation}
\langle\mathbf l\cdot\mathbf s\rangle_-=-\tfrac12\cos^2\theta-\tfrac{1}{\sqrt2}\sin2\theta=-0.468-0.348=-0.816 .
\end{equation}
If $p$ is the weight of $j=1/2$, then $\langle\mathbf l\cdot\mathbf s\rangle=-p+(1-p)/2$, which gives $p=0.88$. The pure $\pi$ state with $\Omega=1/2$, for which $\langle\mathbf l\cdot\mathbf s\rangle=-1/2$, already has $p=2/3$; a $\sigma$ admixture of only 0.065 carries it most of the way to the atomic $j=1/2$ state.

The loss of binding is $1.000-0.686=0.314$ eV, or about 30 kJ/mol. Correcting the ion alone would subtract 1.0 eV, more than three times the loss found in this model. Adding the first-order molecular term $\zeta/2$ would leave a loss of 0.5 eV, still 0.19 eV too large. For $\Delta>0$ and $\Delta\gg\zeta$ the error of the first-order treatment is about $\zeta^2/(2\Delta)$. In the example this estimate is 0.25 eV against the actual 0.19 eV; the form $\zeta^2/(2D)=0.20$ eV is closer. If the error exceeds the accuracy wanted, the second-order term must be added or the coupling diagonalized with the field.

These parameters can be set beside the real case in rough terms. The free Pb$^+$ ion has a 6p splitting of about 1.75 eV, against $3\zeta/2=1.5$ eV here, and the two lowest states of lead monofluoride lie about 1.02 eV apart, against 1.19 eV here. The two mismatches have opposite signs, and both raise the loss of binding: the ion calls for $\zeta\approx1.16$ eV, while the molecular gap at $\Delta=2.0$ eV calls for an effective $\zeta\approx0.88$ eV. Used separately, these lower the ion by 1.16 eV and the molecule by 0.59 eV, a loss near 0.6 eV, so a common $\zeta$ is a poor assumption for the real radical. The value of $\Delta$ is less certain. One assumption that a real radical breaks is that the electron stays on the metal. To size this, let a metal orbital at energy zero couple by $t$ to a ligand orbital at $-g$. The antibonding energy $q$ obeys $q(q+g)=t^2$, and the ratio of ligand to metal amplitude is $q/t$, so the ligand weight is
\begin{equation}
\frac{q^2}{q^2+t^2}=\frac{q}{2q+g}.
\end{equation}
With $g=6$ eV, $q_\sigma=2.4$ eV and $q_\pi=0.4$ eV, $\Delta$ is still 2.0 eV, and the ligand weights are 0.22 and 0.06. If $c_\sigma$ and $c_\pi$ are the metal amplitudes, the elements $-\zeta/2$ and $\zeta/\sqrt2$ in (\ref{block}) are multiplied by $c_\pi^2$ and $c_\sigma c_\pi$. The ground level becomes $-0.611$ eV. Keeping the bonding orbitals in the diagonalization, which push it up from below, gives $-0.595$ eV.

Covalency thus reduces the first gap from 1.19 to 1.07 eV, by 10\% of the basic value, and raises the loss of binding from 0.31 to 0.40 eV. The latter counts the odd electron alone. Within the filled bonding set the spin-orbit term has zero trace, so by itself it leaves the total energy of that set unchanged. Its coupling to the antibonding levels above then lowers that total, by 0.04 eV here, so the loss in this covalent model is 0.37 eV rather than 0.40 eV. Covalency of this size does not account for the real gap: with the ion's $\zeta=1.164$ eV it lowers the first gap from 1.40 to 1.26 eV, while the observed value is 1.02 eV.

The other estimates each change one feature of the basic model, except that the ligand's own coupling is added to the covalent one. Reducing the field coupling between $j=1/2$ and $j=3/2$ by an assumed 10\%, to imitate their different radial functions, lowers the first gap by 0.06 eV; the change those functions make in the diagonal field terms is not sized. A non-axial splitting of 0.2 eV from a neighbour raises it by 0.015 eV. Mixing of 6s into the $\sigma$ orbital, with 6s at $-8$ eV, a coupling of 2 eV and $\Delta$ held fixed, lowers it by 0.009 eV. The effect of a ligand spin-orbit constant depends on the relative sign of the $\sigma$ and $\pi$ couplings $t$. For parallel p functions on two centres at bonding distance the signs are opposite, and the ligand's diagonal and off-diagonal contributions nearly cancel: 0.05 eV, suited to a light halogen, raises the gap by only 0.0004 eV, and 0.63 eV, nearer a heavy halogen, by 0.005 eV. The cancellation depends on the covalency parameters: with $g=3$ eV, $q_\sigma=2.8$ eV and $q_\pi=0.8$ eV the rise for 0.63 eV is 0.05 eV. An uncertainty of 0.2 eV in $\Delta$ moves the first gap by little more than 0.01 eV but the second by about 0.17 eV, more than covalency does. The numerical output lists the odd-electron levels for these cases except the ligand ones: its single ligand entry, a rise of 0.006 eV for 0.05 eV, takes equal signs for the two couplings. The shifts of the filled sets are not listed there. Electron correlation and nuclear motion are not sized, and the corrections from covalency, unequal radial functions and 6s mixing (0.004 eV once the filled 6s pair is counted) all raise the loss, to about 0.43 eV if simply added. A ligand constant of 0.63 eV lowers it by 0.02 eV with $g=6$ eV and by 0.06 eV with the $g=3$ eV set. The non-axial splitting matters more for the loss than for the gap: 0.2 eV lowers the level without the coupling by 0.1 eV but the coupled level by only 0.008 eV, so it adds 0.09 eV, and about 0.52 eV is reached with the other corrections. The stronger covalency of the $g=3$ eV set gives a loss of 0.42 eV in place of 0.37 eV, or about 0.48 eV with the radial and 6s corrections added. The loss of binding should be read as roughly 0.3 to 0.45 eV for an axial fragment with these parameters, the $g=6$ eV covalency and a common $\zeta$, more if the bond is more covalent or the $\pi$ pair is split, and not as a prediction for a particular halide.

\section*{Computed results}
\begin{verbatim}
zeta = 1.00 eV, delta = 2.00 eV (rough inputs)
Off-diagonal element zeta/sqrt2 = 0.7071 eV
R = 2.8723 eV
Level Omega = lower 1/2: -0.6861 eV from E_pi
Level Omega = 3/2: 0.5000 eV from E_pi
Level Omega = upper 1/2: 2.1861 eV from E_pi
Gap ground to 3/2: 1.1861 eV = 1045 nm
Gap ground to upper 1/2: 2.8723 eV = 432 nm
Mixing angle theta = 14.75 degrees
lower: sigma weight 0.0648, <l.s> -0.8158, j=1/2 weight 0.8772
upper: sigma weight 0.9352, <l.s> 0.3158, j=1/2 weight 0.1228
Atomic j splitting 3 zeta/2 = 1.500 eV
Spin-orbit lowering: ion 1.0000 eV, molecule 0.6861 eV
Loss of binding = 0.3139 eV = 30.3 kJ/mol
Population of 3/2 at 900 K = 2.28e-07
delta/zeta | E_low/zeta | <l.s> low | <l.s> up | sigma weight up
   0.0 | -1.0000 | -1.0000 | 0.5000 | 0.6667
   0.5 | -0.8660 | -0.9717 | 0.4717 | 0.7887
   2.0 | -0.6861 | -0.8158 | 0.3158 | 0.9352
  10.0 | -0.5474 | -0.5921 | 0.0921 | 0.9955
 100.0 | -0.5050 | -0.5099 | 0.0099 | 1.0000
Covalent model: ligand depth 6.0 eV, antibonding shifts sigma 2.4, pi 0.4 eV
Hopping: sigma 4.490 eV, pi 1.600 eV
Ligand weight: sigma 0.222, pi 0.059
Reduced 2x2 and 3/2 levels: -0.6108, 0.4706, 2.1402 eV
Covalent loss of binding (spin-orbit part) = 0.4047 eV
Other inputs: ligand zeta 0.05 eV; 6s at -8.0 eV, s-p coupling 2.0 eV
j-coupling factor 0.90; pi_x-pi_y splitting 0.20 eV
Case: ground level, gap to 3/2, gap to upper 1/2 (eV)
basic model: -0.6861, 1.1861, 2.8723
covalency: -0.5953, 1.0678, 2.7376
covalency + ligand spin-orbit: -0.5995, 1.0733, 2.7431
6s mixing: -0.6771, 1.1771, 2.8566
unequal radial functions: -0.6261, 1.1261, 2.7522
non-axial field: -0.6940, 1.2014, 2.8805
delta - 0.2 eV: -0.7000, 1.2000, 2.7000
delta + 0.2 eV: -0.6740, 1.1740, 3.0480
\end{verbatim}
